# Thickness and doping of a GaN drift layer from its capacitance

## Problem

A GaN diode has a heavily doped p side, a lightly doped n drift layer of thickness \(d\), and a heavily doped n substrate. Its small-signal capacitance per area falls as the reverse bias is raised. Above a total potential of 400 V it stays at 0.788 nF/cm². "Total potential" means the reverse bias plus the built-in potential. Take the relative permittivity as 8.9.

1. How thick is the drift layer?
2. If its doping is uniform, how large is it?
3. Do the two readings show that the doping is uniform?
4. What is the peak field at 600 V, and roughly what potential could the layer block if breakdown set in at a field of 3 MV/cm?

The algebra uses Hartree atomic units, in which the electron charge has magnitude 1 and the permittivity is

\[
\varepsilon=\frac{\varepsilon_r}{4\pi}=\frac{8.9}{4\pi}=0.7082 .
\]

The knee potential and the plateau capacitance, divided by their atomic units of 27.21 V and \(2.1026\times10^{5}\) nF/cm², are

\[
V_p=14.700,\qquad C_p=3.7477\times10^{-6}.
\]

## First estimate by scaling

Reverse bias pulls electrons out of the drift layer and leaves positive donors behind. The emptied region acts as the dielectric of a capacitor. A capacitance that no longer falls suggests a region that can no longer widen, so it presumably fills the whole layer. Then \(C_p\sim\varepsilon/d\), or

\[
d\sim\frac{\varepsilon}{C_p}=\frac{0.7082}{3.7477\times10^{-6}}=1.890\times10^{5}\ \text{bohr}.
\]

One bohr is \(5.292\times10^{-5}\) µm, so this is 10 µm.

With donor density \(N\), the emptied layer holds a charge \(Nd\) per area. This charge makes a field of order \(Nd/\varepsilon\) and, over the distance \(d\), a potential of order \(Nd^2/\varepsilon\). Setting that equal to \(V_p\) gives

\[
N\sim\frac{\varepsilon V_p}{d^2}=\frac{V_pC_p^2}{\varepsilon}
=\frac{14.700\,(3.7477\times10^{-6})^2}{0.7082}
=2.92\times10^{-10}\ \text{bohr}^{-3}.
\]

One bohr\(^{-3}\) is \(6.748\times10^{24}\) cm\(^{-3}\), so the estimate is \(2.0\times10^{15}\) cm\(^{-3}\). Scaling cannot supply the numerical factors.

## Exact solution of the depletion model

### Field and potential

Let \(x\) run from the junction at \(x=0\) into the drift layer, which ends at \(x=d\). Let \(N(x)\) be the net density of ionized donors, not yet assumed uniform. The depletion model takes all electrons to be absent for \(0<x<W\) and the material to be neutral beyond \(W\). It also takes the layer to be planar and neglects the width of the depleted region on the p side.

The field points from the positive donors towards the p side, along \(-x\). Let \(F\) be its magnitude, so that the field component along \(x\) is \(-F\). Gauss's law then reads \(d(-F)/dx=N/\varepsilon\). Since \(F(W)=0\), integration from \(x\) to \(W\) gives

\[
F(x)=\frac1\varepsilon\int_x^W N(s)\,ds .
\]

The potential across the region is the integral of \(F\):

\[
V=\int_0^W F\,dx=\frac1\varepsilon\int_0^W dx\int_x^W N(s)\,ds .
\]

The double integral covers the triangle \(0<x<s<W\). Doing the \(x\) integral first, from 0 to \(s\), produces a factor \(s\):

\[
V=\frac1\varepsilon\int_0^W s\,N(s)\,ds. \tag{1}
\]

A donor far from the junction therefore counts for more potential than a near one, in proportion to its distance.

### Capacitance below the knee

The donor charge per area is \(Q=\int_0^W N\,ds\). If the edge moves by \(dW\), then

\[
dQ=N(W)\,dW,\qquad dV=\frac{W\,N(W)\,dW}{\varepsilon},
\]

where the second relation follows from (1). The ratio is

\[
C=\frac{dQ}{dV}=\frac{\varepsilon}{W}. \tag{2}
\]

The doping has cancelled. Within this model the capacitance measures the position of the edge, whatever the profile.

For uniform doping, (1) becomes \(V=NW^2/(2\varepsilon)\), so \(W^2=2\varepsilon V/N\). Putting this into the square of (2) gives

\[
\frac1{C^2}=\frac{W^2}{\varepsilon^2}=\frac{2V}{\varepsilon N}. \tag{3}
\]

A plot of \(1/C^2\) against \(V\) is then a straight line through the origin.

### Capacitance above the knee

When \(W\) reaches \(d\), further charge must come from the substrate. Its doping is so high that a very thin sheet suffices, and the edge hardly moves. Let \(F_d\) be the field that this sheet produces at \(x=d\). It adds the same amount to the field everywhere in the drift layer, so

\[
V=V_p+F_d\,d,\qquad F_d=\frac{V-V_p}{d}.
\]

The total charge is \(Q=\varepsilon F_d+\int_0^dN\,ds\). The integral is now constant, and therefore

\[
C_p=\frac{dQ}{dV}=\varepsilon\frac{dF_d}{dV}=\frac{\varepsilon}{d}. \tag{4}
\]

This is the plateau. Strictly, \(d\) is the distance from the junction to the place where the doping rises steeply.

### Answers to questions 1 and 2

Equation (4) gives

\[
d=\frac{\varepsilon}{C_p}=1.890\times10^5\ \text{bohr}=10.0\ \text{µm}.
\]

At the knee \(W=d\), so for uniform doping \(V_p=Nd^2/(2\varepsilon)\). Solving for \(N\) and replacing \(d\) by \(\varepsilon/C_p\),

\[
N=\frac{2\varepsilon V_p}{d^2}=\frac{2V_pC_p^2}{\varepsilon}. \tag{5}
\]

The numbers are

\[
N=\frac{2(14.700)(3.7477\times10^{-6})^2}{0.7082}
=5.83\times10^{-10}\ \text{bohr}^{-3}
=3.9\times10^{15}\ \text{cm}^{-3}.
\]

In the limit \(N\to0\) the knee moves to zero potential. The plateau still gives the thickness, but a knee too low to be resolved gives only an upper bound on the doping.

### Answer to question 3

The readings do not show uniformity. Applied at the knee, (1) says that

\[
\int_0^d s\,N(s)\,ds=\varepsilon V_p .
\]

The plateau fixes \(d\), and the knee fixes this one integral. Within the depletion model, every profile with the same integral gives the same two readings, provided that the diode does not break down before the knee.

As a counterexample, let the doping be \(aN\) in the near half of the layer and \(bN\) in the far half, where \(N\) is the uniform value found above. Then

\[
\int_0^d s\,N(s)\,ds=aN\frac{d^2}{8}+bN\left(\frac{d^2}{2}-\frac{d^2}{8}\right)
=\frac{Nd^2}{8}(a+3b).
\]

The uniform layer has \(Nd^2/2\), so the readings agree whenever \(a+3b=4\). One choice is \(a=2.5\), \(b=0.5\). Its donor charge per area is \((a+b)Nd/2=1.5\,Nd\), half as much again as in the uniform layer.

The curve below the knee tells the two apart. Differentiating \(1/C^2=W^2/\varepsilon^2\), and using \(dW/dV=\varepsilon/[W\,N(W)]\) from the relation above (2),

\[
\frac{d(1/C^2)}{dV}=\frac{2W}{\varepsilon^2}\,\frac{\varepsilon}{W\,N(W)}
=\frac{2}{\varepsilon N(W)}. \tag{6}
\]

The local slope gives the doping at the edge. A straight line from low potential up to the knee supports uniform doping over the depths that the edge has crossed.

### Answer to question 4

For the uniform layer above the knee, the field is largest at the junction. It is the sum of the substrate's part and the donors' part. From \(V_p=Nd^2/(2\varepsilon)\), the latter is \(Nd/\varepsilon=2V_p/d\), so

\[
F(0)=\frac{V-V_p}{d}+\frac{2V_p}{d}=\frac{V+V_p}{d}. \tag{7}
\]

At 600 V this is 1000 V over 10 µm, or 1.0 MV/cm. At the knee the peak is twice the mean field \(V/d\). For \(V\gg V_p\) the field becomes nearly uniform and the peak approaches the mean.

With a critical field \(F_c=3\) MV/cm, a rough value for GaN, (7) gives

\[
V_b=F_cd-V_p=3000\ \text{V}-400\ \text{V}=2600\ \text{V}.
\]

The two-step layer has a donor field of \(1.5\times0.8=1.2\) MV/cm instead of 0.8 MV/cm. Its peak field at 600 V is therefore 1.4 MV/cm. Each further 100 V adds 0.1 MV/cm, so it reaches 3 MV/cm at 2200 V. At equal thickness, knee and plateau, the assumption of uniformity is here worth 400 V of estimated blocking potential. Both estimates use a fixed critical field and planar geometry. Real avalanche breakdown depends on ionization along the whole field profile. In a layer this thick, where the field is high over most of the depth, it can set in at a peak field below 3 MV/cm. Both estimates may therefore be too high, possibly by hundreds of volts, and the difference between them is likely to be smaller than 400 V, because the more sharply peaked field of the two-step layer can reach a higher peak before avalanche sets in.

## Comparison

### Scaling against the depletion model

The scaling estimate of the thickness agrees with (4), because a fully depleted layer responds as a parallel-plate capacitor with charge added at its two faces. The doping estimate is too small by a factor of 2. Scaling took the largest field, \(Nd/\varepsilon\), to act over the whole layer. At the knee the field of a uniform layer falls linearly to zero, so its mean is half the peak. Twice the doping is needed to support the same potential.

### The sharp edge against mobile electrons

The depletion model can be compared with a numerical solution of Poisson's equation that has no imposed edge. The electron density is taken as \(N_s e^{\phi/k_BT}\), where \(\phi\) is the potential relative to the deep substrate. The substrate doping is \(N_s=2\times10^{18}\) cm\(^{-3}\) and the temperature 300 K. This doping is about 0.9 of the conduction-band density of states for a mass of 0.2, so Boltzmann statistics are marginal in the substrate; Fermi–Dirac statistics would raise the potential step to the drift layer by about 8 mV. The p side is a plane held at \(\phi=-V\). The equation was solved on a grid by Newton's method, and the capacitance is the change in junction charge over a 1 V interval. Capacitances are in nF/cm².

| \(V\) (V) | Depletion model | Poisson solution |
|---:|---:|---:|
| 100 | 1.5760 | 1.5775 |
| 200 | 1.1144 | 1.1149 |
| 300 | 0.9099 | 0.9102 |
| 400 | 0.7880 | 0.7932 |
| 420 | 0.7880 | 0.7894 |
| 600 | 0.7880 | 0.7876 |
| 1200 | 0.7880 | 0.7865 |

The small excess at 100 V is thermal. For a uniform layer with potential drop \(V'\), multiplying Poisson's equation by the field and integrating once gives, for \(V'\gg k_BT\),

\[
\frac{\varepsilon F(0)^2}{2}=N\,(V'-k_BT).
\]

The electron tail thus reduces the effective potential by \(k_BT\). The potential step between the neutral drift layer and the substrate takes a further \(k_BT\ln(N_s/N)\). Together they amount to 0.19 V. Since \(C\propto V^{-1/2}\), this raises \(C\) at 100 V by about 0.1 %.

At 400 V the solution lies 0.7 % above the plateau: the knee is rounded. The effective edge \(\varepsilon/C\) is some 65 nm short of the substrate. This is comparable with the Debye length of the drift layer, \(\sqrt{\varepsilon k_BT/N}=57\) nm, the distance over which the electron density fades.

The knee is therefore better found by extrapolation than by eye, provided that the doping is constant from the depths of the points used up to the substrate. A line through the computed \(1/C^2\) at 100 V and 300 V meets the 600 V plateau at 400.6 V, close to the 400 V put in.

The slight fall of the plateau comes from the substrate. A depleted width \(w\) there supplies \(N_sw=\varepsilon F_d\). With \(\varepsilon=Nd^2/(2V_p)\),

\[
w=\frac{\varepsilon(V-V_p)}{N_sd}=d\,\frac{N}{N_s}\,\frac{V-V_p}{2V_p}.
\]

At 1200 V this is 20 nm, and at 600 V it is 5 nm. The difference is 0.15 % of \(d\), equal to the computed fall in capacitance between these potentials. This accounts for the fall in the model, whose p side is a rigid plane. In a real diode the p side is depleted over \(\varepsilon F(0)/N_a\), where \(N_a\) is the acceptor density. For \(N_a=10^{19}\) cm\(^{-3}\) this is 5 nm at 600 V and 8 nm at 1200 V. For \(10^{18}\) cm\(^{-3}\) it is ten times as much and outweighs the substrate.

The same calculation for the two-step layer gives 0.788 nF/cm² at 600 V and an extrapolated knee at 400.4 V, here from a line through 300 V and 350 V, both of which put the edge in the far half. A line through 100 V and 300 V spans the step and would give about 550 V, so the points must lie on the last straight segment below the plateau. The two headline readings are thus practically unchanged. At 100 V, however, its capacitance is 2.49 nF/cm² against 1.58 nF/cm² for the uniform layer. Equation (6), applied between 100 V and 150 V and then between 300 V and 350 V, returns \(9.8\times10^{15}\) and \(2.0\times10^{15}\) cm\(^{-3}\), the two doping levels put in.

### The model against a real diode

A drift layer of about 10 µm with doping in the \(10^{15}\) to \(10^{16}\) cm\(^{-3}\) range is a plausible design for a vertical GaN diode of the kilovolt class. Among the errors sized in this section, the largest comes from the permittivity. GaN is anisotropic, and its static value along the crystal's c axis, the usual field direction in such diodes, is roughly 10. With 10.0 in place of 8.9 and the readings held fixed, the thickness becomes 11.2 µm and the doping \(3.5\times10^{15}\) cm\(^{-3}\). The thicker layer lowers the peak field at 600 V to 0.89 MV/cm and raises the fixed-field blocking estimate from 2600 V to about 2970 V. For uniform doping the product

\[
Nd=\frac{2V_pC_p^2}{\varepsilon}\,\frac{\varepsilon}{C_p}=2V_pC_p
\]

does not contain the permittivity. It stays at \(3.9\times10^{12}\) cm\(^{-2}\).

The finite contact also matters. If the field spreads sideways by about \(d/2\) beyond the rim of a contact of radius \(R\), the effective area grows by about \(\pi Rd\), a fraction \(d/R\). For \(R=0.5\) mm this is 2 %. Uncorrected, it makes the inferred thickness about 2 % too small and the doping about 4 % too large. Field crowding at the rim can also bring breakdown below the planar estimate.

Reading errors follow from (5): an error of 1 % in \(C_p\) changes \(N\) by 2 %, and one of 10 V in the knee changes it by 2.5 %. Using the applied bias alone, without a built-in potential of roughly 3.2 V, lowers \(N\) by 0.8 %.

Deep traps are a separate limit. If their charge follows the slow bias but not the fast test signal, (2) still gives the edge of the region emptied of mobile electrons. The slope in (6), however, then includes changes in trap charge, so it no longer gives the shallow doping at the edge, and the inferred density can depend on frequency. The present model does not give the size of that effect.
